# Separating radiation-induced oxide and interface charge by midgap and threshold shifts

## What a threshold shift hides

Ionizing radiation leaves two kinds of charge in a silicon MOS device: trapped holes in the oxide, and new traps at the interface. Suppose the threshold of an n-channel transistor with a 45 nm oxide moves by $-0.860$ V, and the whole shift is assigned to oxide charge. The result is $4.12\times10^{11}$ positive charges per cm². In the example worked below, the oxide charge that acts on the silicon is $5.78\times10^{11}$ cm$^{-2}$. Negative interface traps have cancelled part of its effect.

A second voltage, read where the interface traps are neutral, removes this ambiguity. The derivation shows what the two voltages determine and what they leave undetermined.

## Conventions

The algebra uses atomic units, with $e=1$ and $4\pi\varepsilon_0=1$. Permittivities $\epsilon$ are relative, charges per area $Q$ count elementary charges with their sign, and $kT$ is an energy. The oxide capacitance per area is

$$C=\frac{\epsilon_{ox}}{4\pi t}.$$

The coordinate $x$ runs from the gate at $x=0$ to the silicon interface at $x=t$. The electrostatic potential $\phi$ is zero deep in the silicon, and its interface value $\psi$ is the band bending. Positive $\psi$ lowers the electron bands.

Let $p_0$ and $n_0$ be the bulk hole and electron densities. Define

$$\phi_B=kT\ln\frac{p_0}{n_i},\qquad n_0=n_i e^{-\phi_B/kT}.$$

Thus $\phi_B>0$ in p-type silicon (n-channel device) and $\phi_B<0$ in n-type silicon (p-channel device). The intrinsic level is identified with the centre of the gap. In the bulk the Fermi level lies at $-\phi_B$ relative to midgap. Bending lowers the bands by $\psi$ at the surface, so there the Fermi level relative to midgap is

$$\mu=\psi-\phi_B.$$

The two reference points are

$$\text{midgap: }\psi=\phi_B,\ \mu=0;\qquad
\text{threshold: }\psi=2\phi_B,\ \mu=\phi_B.$$

## The gate voltage

Let $\rho(x)$ be the oxide charge density, $Q_s$ the silicon charge per area and $Q_{it}$ the interface-trap charge per area. Assume that all are laterally uniform. The field vanishes deep in the silicon, so Gauss's law applied from a point $x$ in the oxide to the bulk gives

$$\epsilon_{ox}E(x)=-4\pi\left[Q_s+Q_{it}+\int_x^t\rho(x')\,dx'\right].$$

The minus sign arises because positive charge to the right sends field lines to the left. Integrating $E=-d\phi/dx$ across the oxide gives

$$\phi(0)-\psi=-\frac{4\pi}{\epsilon_{ox}}
\left[t(Q_s+Q_{it})+\int_0^t dx\int_x^t dx'\,\rho(x')\right].$$

In the double integral, a charge at $x'$ is counted for every $x$ between 0 and $x'$. Exchanging the order therefore gives $\int_0^t x'\rho(x')\,dx'$. Let $\Phi_{ms}$ be the gate voltage needed for flat bands without oxide or trap charge, so that $\phi(0)=V_G-\Phi_{ms}$. Then

$$V_G=\Phi_{ms}+\psi-\frac1C\left[Q_s+Q_{it}+
\int_0^t\frac{x}{t}\rho(x)\,dx\right].$$

A charge at the interface has weight one, and a charge at the gate has weight zero. Electrical measurements of this kind therefore see the projected oxide charge

$$N_{ot}=\int_0^t\frac{x}{t}\rho(x)\,dx.$$

If all the oxide charge is positive, $N_{ot}$ is a lower bound on its total.

## Why the silicon charge cancels

Take uniform doping, complete ionization and Boltzmann carriers, and write $u=\phi/kT$. Bulk neutrality fixes the dopant charge density as $n_0-p_0$, so

$$\rho_s=p_0(e^{-u}-1)-n_0(e^u-1),\qquad
\phi''=-\frac{4\pi}{\epsilon_s}\rho_s.$$

Multiply Poisson's equation by $\phi'$ and integrate from the bulk, where $\phi=\phi'=0$, to the surface:

$$\frac{E_s^2}{2}=-\frac{4\pi}{\epsilon_s}\int_0^\psi\rho_s\,d\phi.$$

The integral is elementary. With $u_s=\psi/kT$,

$$E_s^2=\frac{8\pi kT}{\epsilon_s}
\left[p_0(e^{-u_s}+u_s-1)+n_0(e^{u_s}-u_s-1)\right].$$

The field $E_s$ has the sign of $\psi$, and Gauss's law gives $Q_s=-\epsilon_sE_s/4\pi$. At fixed doping and temperature, $Q_s$ is a function of $\psi$ alone.

Now compare the device before and after irradiation at the same $\psi$. If doping, oxide capacitance and work functions have not changed, then $\Phi_{ms}$, $\psi$ and $Q_s(\psi)$ cancel. Writing $\Delta$ for after minus before,

$$\Delta V_G(\psi)=-\frac{\Delta N_{ot}+\Delta Q_{it}(\psi-\phi_B)}{C}.$$

This step also requires the oxide charge to stay fixed while the gate voltage is swept. Otherwise $\Delta N_{ot}$ would itself depend on $\psi$.

## The charge on the interface traps

Let $D(E)$ be the trap density per area and energy, with $E$ measured from midgap. Traps below midgap are taken as donor-like: neutral when filled, positive when empty. Traps above are acceptor-like: neutral when empty, negative when filled. With Fermi occupation $f$,

$$Q_{it}(\mu)=\int_{E<0}D(1-f)\,dE-\int_{E>0}Df\,dE.$$

First take a sharp Fermi step. For $\mu>0$, all donors are filled and the acceptors between 0 and $\mu$ are filled. For $\mu<0$, all acceptors are empty and the donors between $\mu$ and 0 are empty. Both cases are contained in

$$Q_{it}(\mu)=-\int_0^\mu D(E)\,dE.$$

It vanishes at midgap. At threshold it is negative in an n-channel device and positive in a p-channel device.

## The separation

At midgap the trap term is absent, so

$$\boxed{\Delta N_{ot}=-C\,\Delta V_{mg}}.$$

At threshold,

$$\Delta V_{th}=-\frac{\Delta N_{ot}}{C}+
\frac1C\int_0^{\phi_B}\Delta D(E)\,dE.$$

Subtracting the midgap shift removes the oxide charge. Define $\Delta N_{it}$ as the number of added traps between midgap and the threshold Fermi level. The integral is $+\Delta N_{it}$ for $\phi_B>0$ and $-\Delta N_{it}$ for $\phi_B<0$. Hence

$$\boxed{\operatorname{sgn}(\phi_B)\,\Delta N_{it}
=C(\Delta V_{th}-\Delta V_{mg})}.$$

The mean added density in this energy window is $\Delta N_{it}/|\phi_B|$. Traps elsewhere in the gap are not counted.

In an n-channel device the two charges oppose each other at threshold. For the sharp Fermi step, the threshold does not move if $\Delta N_{it}=\Delta N_{ot}$, although both kinds of damage are present; if $\Delta N_{it}$ is larger, it moves upward. In a p-channel device both contributions move the threshold downward.

## What the neutrality assumption does

There are three unknowns: the oxide charge, the trap charge at midgap and the trap charge at threshold. Two shifts cannot determine all three. The assumption of neutrality at midgap supplies the missing condition.

Suppose instead that the neutral level lies at $\delta$, with donors below it and acceptors above it. Traps between 0 and $\delta$ change from acceptors to donors when $\delta>0$. Each then carries one unit more charge at the same occupation, because $(1-f)-(-f)=1$. Therefore

$$Q_{it}^{(\delta)}(\mu)=Q_{it}^{(0)}(\mu)+\int_0^\delta D(E)\,dE.$$

The added term does not depend on $\mu$. It makes the inferred oxide charge too large by $\int_0^\delta\Delta D\,dE$, but cancels from $\Delta V_{th}-\Delta V_{mg}$. The neutrality assumption is thus needed for the oxide charge. The trap count does not depend on it, because only the change of occupation between the two reference points enters.

## Finite temperature

At finite temperature the Fermi step is smeared. Put $E=\mu\pm z$ and compare with the sharp step. Electrons gained above $\mu$ minus those lost below it number

$$\int_0^\infty\frac{D(\mu+z)-D(\mu-z)}{e^{z/kT}+1}\,dz
\simeq2D'(\mu)\int_0^\infty\frac{z\,dz}{e^{z/kT}+1}.$$

The upper limit may be extended to infinity when $\mu$ is many $kT$ from the band edges. Expanding the last fraction in powers of $e^{-z/kT}$ gives

$$\int_0^\infty\frac{z\,dz}{e^{z/kT}+1}
=(kT)^2\left(1-\frac1{2^2}+\frac1{3^2}-\cdots\right)
=\frac{\pi^2}{12}(kT)^2.$$

To leading order in this smearing,

$$Q_{it}(\mu)\simeq-\int_0^\mu D\,dE-
\frac{\pi^2}{6}(kT)^2D'(\mu).$$

A trap density symmetric about midgap has $D'(0)=0$, and neutrality survives. An asymmetric density leaves a small charge there.

## A worked device

The parameters are rough typical values for a thick-gate silicon MOSFET: 45 nm of SiO₂, doping $3\times10^{16}$ cm$^{-3}$, 300 K and an n⁺ polysilicon gate. The relative permittivities are 3.9 for oxide and 11.7 for silicon. With $n_i=10^{10}$ cm$^{-3}$ and $kT=0.02585$ eV,

$$|\phi_B|=0.02585\ln(3\times10^6)=0.386\ \text{eV}.$$

In engineering units the capacitance is $\epsilon_{ox}\varepsilon_0/t=76.7$ nF/cm². Division by the elementary charge gives $C/e=4.79\times10^{11}$ cm$^{-2}$ V$^{-1}$.

The damage is chosen, so the answer is known. At distance $s$ from the interface, the added hole density is

$$n_h(s)=N_h\frac{s}{\lambda^2}e^{-s/\lambda},$$

with $N_h=6.50\times10^{11}$ cm$^{-2}$ and $\lambda=2.5$ nm. Neglecting the tiny tail beyond the gate, the mean distance is $2\lambda=5$ nm. The projection factor is $1-5/45=0.889$, and the projected charge is $5.78\times10^{11}$ cm$^{-2}$.

The trap density is

$$D(E)=D_0(1+0.3y+2y^2),\qquad y=E/(0.56\ \text{eV}),$$

with added $D_0=3\times10^{11}$ cm$^{-2}$ eV$^{-1}$. For the n-channel window, direct integration gives

$$3\times10^{11}(0.3856+0.0398+0.1219)
=1.64\times10^{11}\ \text{cm}^{-2}.$$

Before irradiation there are already $5\times10^{10}$ holes per cm² with the same profile, and $D_0=2\times10^{10}$ cm$^{-2}$ eV$^{-1}$. The gate offset is $\Phi_{ms}=-(0.56+\phi_B)$ V, with $\phi_B$ in eV. Poisson's equation was solved through oxide and silicon by finite volumes and Newton iteration, with Fermi-occupied traps. The gate voltage was varied until the band bending reached each reference point.

| Device and state | $V_{mg}$ (V) | $V_{th}$ (V) |
|---|---:|---:|
| n-channel, before | 0.127 | 0.898 |
| n-channel, after | −1.079 | 0.038 |
| p-channel, before | −1.433 | −2.200 |
| p-channel, after | −2.639 | −3.702 |

For the n-channel device the shifts are $-1.206$ V at midgap and $-0.860$ V at threshold. Thus

$$\Delta N_{ot}=4.79\times10^{11}\times1.206
=5.78\times10^{11}\ \text{cm}^{-2},$$

$$\Delta N_{it}=4.79\times10^{11}\times0.346
=1.66\times10^{11}\ \text{cm}^{-2}.$$

These are $5.78\times10^{-5}$ and $1.66\times10^{-5}$ Å$^{-2}$. The trap count is about 1% above the sharp-step window. The thermal formula accounts for this: it adds 3.4 mV to the voltage difference, or $1.6\times10^9$ cm$^{-2}$. At midgap its effect is 0.37 mV.

The p-channel device has the same midgap shift, but its threshold moves by $-1.502$ V. The difference is $-0.296$ V, so $\Delta N_{it}=1.42\times10^{11}$ cm$^{-2}$. This count is smaller because the chosen trap density is lower in the lower half of the gap. The whole gap contains $5.60\times10^{11}$ added traps per cm², more than the two windows together.

Placing the neutral level 0.05 eV above midgap raises the inferred n-channel oxide charge by $1.53\times10^{10}$ cm$^{-2}$, or 2.6%. The trap count stays the same.

## Reading the voltages from current

At fixed silicon parameters, $\psi$ fixes the surface field and hence the whole potential profile in the silicon. It therefore fixes the electron density per area $N_{inv}$. To first order in a small drain voltage $V_D$,

$$I=\frac WL\,\mu_nN_{inv}(\psi)V_D,$$

where $\mu_n$ is the mobility. In this limit, and if $\mu_n$ is unchanged, the same current marks the same $\psi$ before and after irradiation.

With $\mu_n=600$ cm²/Vs, $V_D=0.01$ V and $W/L=10$, this linear formula gives a midgap current of $4.5\times10^{-14}$ A and a threshold current of $9.1\times10^{-8}$ A. Because $V_D$ is not very small compared with $kT/e$, the current deep below threshold is in fact lower, by a factor of about 0.83. If the interface traps exchange charge with the channel electrons, this factor changes slightly with the trap density. Here that moves the midgap voltage read after irradiation by at most about 3 mV, and the threshold voltage by at most about 5 mV. If leakage hides the midgap current, the logarithm of the current must be extrapolated. A straight-line fit between $10^{-11}$ and $10^{-9}$ A makes the midgap shift about 29 mV too negative here. With $\Delta V_{th}$ read directly, this raises $\Delta N_{ot}$ by about 2% and $\Delta N_{it}$ by about 8%.

Three other departures were computed separately for the irradiated n-channel device, with the other settings fixed. Mobility loss and lateral spread were read at the original currents. Dopant loss was evaluated at the new midgap and threshold. The spread is a Gaussian standard deviation of local voltage shifts among parallel strips.

| Departure | $V_{mg}$ error (mV) | $V_{th}$ error (mV) | $\Delta N_{it}$ error |
|---|---:|---:|---:|
| 20% mobility loss | +16.6 | +23.9 | +2.1% |
| 0.05 V lateral spread | −17.1 | −9.2 | +2.3% |
| 5% dopant loss | −21.2 | −34.1 | −3.7% |

The last column is relative to the extracted count. For these chosen sizes the corresponding errors in $\Delta N_{ot}$ are below 2%. The effect of the spread grows roughly as its square: 0.10 V gives errors of $-68$ mV at midgap and $-35$ mV at threshold, about 10% in $\Delta N_{it}$ and 6% in $\Delta N_{ot}$. The 0.05 V spread corresponds to only about 18 mV in $\psi$ at midgap, whereas random placement of the added holes as discrete charges gives an estimated rms scatter of roughly 35 to 50 mV in $\psi$ over short distances. Such small patches do not act as parallel strips, so the table does not give their effect, and non-uniformity cannot be assumed to be a 2% error.

## Where a real device differs

Oxides tens of nanometres thick occur in power MOSFETs and older MOS technologies, whereas the gate oxides of modern logic are far thinner. The damage chosen here is an example, not a prediction for a given dose. A serious weakness is the assumption that oxide charge stays fixed during the sweep. Oxide traps close to the silicon, called border traps, can exchange electrons with it.

For a barrier $B$ and tunnelling mass $m$, the decay of the squared wavefunction gives an estimated reach

$$d=\frac{\ln(t_s/\tau_0)}{2\sqrt{2mB}}.$$

Rough values $m=0.42$ electron masses, $B=3.1$ eV, sweep time $t_s=10$ s and attempt time $\tau_0=10^{-13}$ s give $d=2.8$ nm. Within that distance lie $1.96\times10^{11}$ of the added holes per cm². If all were neutralized between midgap and threshold, the threshold would rise by at most 0.41 V. This bound, for the assumed profile and reach, exceeds the entire 0.346 V assigned to interface traps. It depends on the poorly known attempt time: $\tau_0=10^{-10}$ s gives $d=2.2$ nm and a bound of 0.29 V, smaller than 0.346 V but still comparable. A measured $\Delta N_{it}$ may therefore contain border traps. Each tenfold change in sweep time moves $d$ by 0.2 nm, so a dependence on sweep rate can be a warning that the oxide charge is not fixed. Interface traps too slow to follow the sweep can also cause such a dependence.

Three other neglected effects were estimated and are small at these reference points: oxide breakdown, tunnelling through the full oxide and carrier degeneracy. The largest oxide field is 0.65 MV/cm, against a rough breakdown scale of 10 MV/cm. A WKB estimate with the same mass and barrier puts the transmission through the full oxide below $10^{-100}$. The threshold Fermi level is $6.75kT$ below the conduction-band edge in the n-channel device, and the leading degeneracy correction to the electron density, $e^{-6.75}/2^{3/2}$, is 0.04%.

Temperature changes the meaning of the trap count. With a fixed gap and $n_i\propto T^{3/2}e^{-E_g/2kT}$, $\phi_B$ falls to 0.314 eV at 398 K. The same trap density then gives a sharp-step n-channel window of $1.22\times10^{11}$ cm$^{-2}$, instead of $1.64\times10^{11}$ at 300 K. The fixed-gap law underestimates $n_i$ of real silicon at 398 K, which is about $5\times10^{12}$ cm$^{-3}$ rather than $3.2\times10^{12}$; that value gives $\phi_B\approx0.30$ eV and a window near $1.13\times10^{11}$ cm$^{-2}$. Trap counts taken at different temperatures or dopings must be compared with their energy windows stated.
